# Why stressed surface troughs sharpen towards a cusp despite capillarity: verification in Python

```python
"""Stress-driven sharpening of a surface trough by surface diffusion.

Result under test: on a misfit-stressed half-space the elastic energy at a sharp
trough scales with its curvature, as capillarity does, so for waves sufficiently
longer than critical the trough curvature K runs away at an accelerating rate.

Symbols (length unit 1/k, time unit 1/(B gamma k^4)):
  ratio  = wavelength / critical wavelength = k_c/k, k_c = 2 sigma0^2/(E' gamma)
  a[n-1] = coefficients of the map z = zeta + i sum a_n exp(-i n zeta)
  m      = a_1 for a one-harmonic surface (cycloid); m = 1 is a cusp
  S      = surface stress / sigma0;  kappa > 0 at crests;  K = -kappa at trough
  mu     = kappa + (ratio/4) S^2;  normal velocity v = d^2 mu / ds^2
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.linalg import hankel
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann


def grid_size(a):
    return max(4 * len(a), 256)


def series(coefficients, size):
    """Values of sum_{n>=1} c_n exp(-i n xi) on a uniform grid."""
    buffer = np.zeros(size, complex)
    buffer[1:len(coefficients) + 1] = coefficients
    return np.fft.fft(buffer)


def surface_fields(a):
    """Metric, curvature and exact elastic surface stress of a mapped surface."""
    count, size = len(a), grid_size(a)
    n = np.arange(1, count + 1)
    zp = 1 + series(n * a, size)
    zpp = -1j * series(n**2 * a, size)
    metric = np.abs(zp)
    kappa = -np.imag(zpp / zp) / metric
    g = np.fft.fft(1 / np.conj(zp)).real[:count + 1] / size
    padded = np.concatenate(([0.0], a))
    c = np.zeros(2 * count + 1)
    c[:count + 1] = np.correlate(padded, g, "full")[count:]
    matrix = np.eye(count) + hankel(c[2:count + 2], c[count + 1:]) * n
    p = np.linalg.solve(matrix, a)
    stress = 1 - 2 * np.real(series(n * p, size) / zp)
    return zp, metric, kappa, stress


def along_surface(f, metric):
    """Derivative with respect to arc length."""
    size = len(f)
    spectrum = np.fft.rfft(f) * 1j * np.arange(size // 2 + 1)
    spectrum[-1] = 0
    return np.fft.irfft(spectrum, size) / metric


def second(f, metric):
    return along_surface(along_surface(f, metric), metric)


def shape_rate(a, ratio, cap=None):
    """Time derivative of the map coefficients; cap limits stress concentration."""
    zp, metric, kappa, stress = surface_fields(a)
    excess = stress**2 - 1
    if cap is not None:
        excess = excess / (1 + excess / cap)
    v = second(kappa + ratio / 4 * excess, metric)
    count, size = len(a), len(v)
    q = np.fft.rfft(v / metric).real / size
    analytic = q[0] + series(2 * q[1:count + 1], size)
    return np.fft.ifft(zp * analytic).real[1:count + 1]


def trough_curvature(a):
    n = np.arange(1, len(a) + 1)
    sign = (-1.0)**n
    return -np.sum(n**2 * a * sign) / (1 + np.sum(n * a * sign))**2


def cycloid(m, count):
    a = np.zeros(count)
    a[0] = m
    return a


def evolve(m, ratio, count, t_end, k_stop, cap=None):
    def rate(t, a):
        return shape_rate(a, ratio, cap)

    def jacobian(t, a):
        base, step = rate(t, a), 1e-7
        result = np.empty((count, count))
        for j in range(count):
            shifted = a.copy()
            shifted[j] += step
            result[:, j] = (rate(t, shifted) - base) / step
        return result

    def sharp(t, a):
        return trough_curvature(a) - k_stop
    sharp.terminal = True
    return solve_ivp(rate, (0, t_end), cycloid(m, count), method="BDF",
                     jac=jacobian, events=sharp, rtol=1e-6, atol=1e-10)


def airy_stress(a, xi, terms=40):
    """Surface stress from an Airy function fitted in physical space."""
    order = np.arange(1, len(a) + 1)
    x = xi + np.sin(np.outer(xi, order)) @ a
    y = np.cos(np.outer(xi, order)) @ a
    n = np.arange(1, terms + 1)
    decay = np.exp(np.outer(y - y.max(), n))
    co, si = decay * np.cos(np.outer(x, n)), decay * np.sin(np.outer(x, n))
    yc = y[:, None]
    top = np.hstack([-n * si, -n * yc * si, np.zeros((len(x), 1))])
    low = np.hstack([n * co, (1 + n * yc) * co, -np.ones((len(x), 1))])
    fit = np.linalg.lstsq(np.vstack([top, low]),
                          np.concatenate([0 * y, -y]), rcond=None)[0]
    return 1 + co @ (2 * n * fit[terms:2 * terms])


# Elastic solution: mapped solver against physical-space Airy collocation.
airy_error = 0.0
for shape in (np.array([0.2]), np.array([0.15, 0.03])):
    size = grid_size(shape)
    xi = 2 * np.pi * np.arange(size) / size
    airy = airy_stress(shape, xi)
    airy_error = max(airy_error, np.max(abs(surface_fields(shape)[3] - airy)))
    if len(shape) == 1:
        m0 = shape[0]
        closed = (1 - m0**2) / (1 + m0**2 + 2 * m0 * np.cos(xi))
        assert np.max(abs(closed - airy)) < 1e-4
assert airy_error < 1e-4

# Linear growth rate of a very shallow wave.
for ratio in (0.8, 1.5):
    growth = shape_rate(cycloid(1e-4, 8), ratio)[0] / 1e-4
    assert abs(growth - (ratio - 1)) < 1e-5

# Trough velocity and sharpening rate by symbolic differentiation.
e, phi, L = sp.symbols("e phi L", positive=True)
ms = 1 - e
D = e**2 + 2 * ms * (1 - sp.cos(phi))
mu = L / 4 * (1 - ms**2)**2 / D**2 - ms * (sp.cos(phi) - ms) / D**sp.Rational(3, 2)


def sym_second(f):
    return sp.diff(sp.diff(f, phi) / sp.sqrt(D), phi) / sp.sqrt(D)


v_sym = sym_second(mu)
v0 = sp.factor(v_sym.subs(phi, 0))
formula_v = -ms * (L * (1 + ms)**2 - (1 + 2 * ms)) / e**6
assert sp.simplify(v0 - formula_v) == 0
K_sym = ms / e**2
K_rate = sp.factor(sym_second(v_sym).subs(phi, 0) + v0 * K_sym**2)
scaled_rate = sp.factor(K_rate / K_sym**5)
assert sp.expand(scaled_rate.subs(e, 0) - (84 * L - 54)) == 0

# The same rates from the evolving surface itself.
test_shape = cycloid(0.4, 64)
da = shape_rate(test_shape, 1.5)
h = 1e-6
K_numeric = (trough_curvature(test_shape + h * da)
             - trough_curvature(test_shape - h * da)) / (2 * h)
K_exact = float(K_rate.subs({e: sp.Rational(3, 5), L: sp.Rational(3, 2)}))
assert abs(K_numeric / K_exact - 1) < 1e-3

# Energy slope of cycloids: elastic work, and the ratio needed at the cusp.
zp, metric, kappa, stress = surface_fields(cycloid(0.6, 64))
xi = 2 * np.pi * np.arange(len(stress)) / len(stress)
work = np.mean((stress**2 - 1) * (np.cos(xi) + 0.6))
assert abs(work + 2 * 0.6) < 1e-9
mid = 2 * np.pi * (np.arange(20000) + 0.5) / 20000
cusp_ratio = 2 * np.mean((1 + np.cos(mid)) / np.sqrt(2 + 2 * np.cos(mid)))
assert abs(cusp_ratio - 4 / np.pi) < 1e-6

# Just above threshold a wave confined to a single-wavelength cell saturates
# instead of forming a cusp.
near = evolve(0.1, 1.02, 24, 3000, 25)
assert near.status == 0
saturated = near.y[0, -1]
predicted = np.sqrt(8 * 0.02)
assert abs(saturated / predicted - 1) < 0.06
assert np.max(abs(shape_rate(near.y[:, -1], 1.02))) < 1e-5

# Main run, resolution check, and control with limited concentration.
RATIO, M_START, K_STOP, CAP = 1.5, 0.1, 25.0, 8.0
run = evolve(M_START, RATIO, 96, 100, K_STOP)
assert run.status == 1
coarse = evolve(M_START, RATIO, 64, 100, 12.0)
K = np.array([trough_curvature(a) for a in run.y.T])
t_12 = np.interp(12.0, K, run.t)
assert coarse.status == 1 and abs(coarse.t[-1] / t_12 - 1) < 1e-3
control = evolve(M_START, RATIO, 64, 1.1 * run.t[-1], K_STOP, CAP)
K_control = max(trough_curvature(a) for a in control.y.T)
assert control.status == 0 and K_control < 0.5 * K_STOP

K_speed = np.diff(K) / np.diff(run.t)
K_mid = np.sqrt(K[1:] * K[:-1])
late = (K_mid > 8) & (K_speed > 0)
exponent = np.polyfit(np.log(K_mid[late]), np.log(K_speed[late]), 1)[0]
assert exponent > 2
speed_end = np.exp(np.polyval(np.polyfit(np.log(K_mid[late]),
                                         np.log(K_speed[late]), 1), np.log(K[-1])))
time_left = K[-1] / ((exponent - 1) * speed_end)

S_trough, balance, depth = [], [], []
for a in run.y.T:
    zp, metric, kappa, stress = surface_fields(a)
    j = len(stress) // 2
    S_trough.append(stress[j])
    balance.append(-(second(RATIO / 4 * stress**2, metric)[j]
                     / second(kappa, metric)[j]))
    depth.append(np.sum(a * (1 - (-1.0)**np.arange(1, len(a) + 1))))
S_trough, balance, depth = map(np.array, (S_trough, balance, depth))
assert balance.min() > 1

# A deep trough on a wave that is linearly stable.
m_turn = brentq(lambda m: 0.95 * (1 + m)**2 - 1 - 2 * m, 0.05, 0.9)
stable = evolve(0.7, 0.95, 96, 100, K_STOP)
K_stable = np.array([trough_curvature(a) for a in stable.y.T])

# Example: strained silicon-germanium film on silicon, rough typical values.
E, nu, misfit, gamma, T = 150e9, 0.27, 0.012, 1.2, 900.0
D_mass, layer, omega = 1e-14, 0.14e-9, 2.0e-29
sigma0 = E * misfit / (1 - nu)
E_plane = E / (1 - nu**2)
k_c = 2 * sigma0**2 / (E_plane * gamma)
k_wave = k_c / RATIO
unit_nm = 1e9 / k_wave
B = D_mass * layer * omega / (k_boltzmann * T)
unit_s = 1 / (B * gamma * k_wave**4)
strength = E / 10
S_limit = strength / sigma0
K_limit = np.interp(S_limit, S_trough, K)
burgers = 0.384
h_crit = 10.0
for _ in range(100):
    h_crit = (burgers * (1 - nu / 4) / (8 * np.pi * misfit * (1 + nu) * 0.5)
              * (np.log(h_crit / burgers) + 1))
C11, C12 = 166e9, 64e9
biaxial_cubic = C11 + C12 - 2 * C12**2 / C11
surface_stress = 1.0
mu_end = gamma * k_wave * (RATIO / 4 * (S_trough[-1]**2 - 1) - K[-1])

print(f"Airy check, largest stress difference/sigma0: {airy_error:.1e}")
print("dK/dt / K^5 on a cycloid, e=1-m, L=ratio:", scaled_rate)
print(f"same rate dK/dt, m=0.4, ratio 1.5: surface {K_numeric:.4f}, formula {K_exact:.4f}")
print(f"ratio for downhill energy at cycloid cusp: {cusp_ratio:.4f}")
print(f"ratio 1.02: saturated k*a1 {saturated:.4f}, leading theory {predicted:.4f}")
print(f"ratio 0.95: trough driven deeper above m = {m_turn:.3f}")
print(f"ratio 0.95, start m=0.7: K/k start {K_stable[0]:.2f}, peak {K_stable.max():.2f}, "
      f"end {K_stable[-1]:.4f}, reached stop: {stable.status == 1}")
print(f"E {E/1e9:.0f} GPa, nu {nu}, misfit {100*misfit:.1f} %, gamma {gamma} J/m2, T {T:.0f} K")
print(f"mass diffusivity {D_mass*1e4:.1e} cm2/s, layer {layer*1e9:.2f} nm, "
      f"atomic volume {omega*1e27:.3f} nm3")
print(f"misfit stress {sigma0/1e9:.3f} GPa, plane-strain modulus {E_plane/1e9:.1f} GPa")
print(f"critical wavelength {2*np.pi/k_c*1e9:.1f} nm, chosen {2*np.pi/k_wave*1e9:.1f} nm")
print(f"length unit 1/k {unit_nm:.2f} nm, time unit {unit_s:.1f} s")
print(f"starting amplitude {M_START*unit_nm:.2f} nm, linear e-fold time {unit_s/(RATIO-1):.1f} s")
print("full run: K/k, radius nm, time s, stress/sigma0, elastic removal/capillary filling, depth nm")
for target in (K[0], 0.5, 1, 2, 5, 10, 25):
    i = int(np.argmin(abs(K - target)))
    print(f"  {K[i]:7.3f} {unit_nm/K[i]:8.2f} {run.t[i]*unit_s:10.4f} "
          f"{S_trough[i]:7.3f} {balance[i]:7.3f} {depth[i]*unit_nm:7.2f}")
print(f"late exponent p in dK/dt ~ K^p: {exponent:.2f}")
print(f"time left at end if the fitted power law held to the cusp: {time_left*unit_s:.2e} s")
print(f"control, concentration limit S^2-1 < {CAP:.0f}: largest K/k {K_control:.3f} "
      f"up to {control.t[-1]*unit_s:.1f} s")
print(f"rough ideal strength {strength/1e9:.1f} GPa; final trough stress "
      f"{S_trough[-1]*sigma0/1e9:.1f} GPa")
if S_trough.max() > S_limit:
    print(f"strength reached at trough radius {unit_nm/K_limit:.2f} nm")
print(f"dislocation critical thickness {h_crit:.1f} nm")
print(f"biaxial modulus: isotropic {E/(1-nu)/1e9:.1f} GPa, cubic {biaxial_cubic/1e9:.1f} GPa")
print(f"surface stress 1 N/m: {100*surface_stress*K[-1]*k_wave/(S_trough[-1]*sigma0):.1f} % "
      "of final trough stress")
print(f"final trough potential / kT: {mu_end*omega/(k_boltzmann*T):.2f}")
print(f"final radius / lattice constant 0.55 nm: {unit_nm/K[-1]/0.55:.2f}")
print("OK")
```

Output:

```
Airy check, largest stress difference/sigma0: 7.2e-13
dK/dt / K^5 on a cycloid, e=1-m, L=ratio: -(20*L*e**3 - 101*L*e**2 + 164*L*e - 84*L + 31*e**2 - 84*e + 54)/(e - 1)**4
same rate dK/dt, m=0.4, ratio 1.5: surface 773.9864, formula 773.9864
ratio for downhill energy at cycloid cusp: 1.2732
ratio 1.02: saturated k*a1 0.3904, leading theory 0.4000
ratio 0.95: trough driven deeper above m = 0.288
ratio 0.95, start m=0.7: K/k start 7.78, peak 8.17, end 0.0026, reached stop: False
E 150 GPa, nu 0.27, misfit 1.2 %, gamma 1.2 J/m2, T 900 K
mass diffusivity 1.0e-10 cm2/s, layer 0.14 nm, atomic volume 0.020 nm3
misfit stress 2.466 GPa, plane-strain modulus 161.8 GPa
critical wavelength 100.3 nm, chosen 150.5 nm
length unit 1/k 23.95 nm, time unit 121.7 s
starting amplitude 2.40 nm, linear e-fold time 243.4 s
full run: K/k, radius nm, time s, stress/sigma0, elastic removal/capillary filling, depth nm
    0.123   194.00     0.0000   1.222   1.513    4.79
    0.496    48.30   123.1985   1.617   1.038    8.63
    1.021    23.46   169.9243   2.038   1.014   11.33
    2.016    11.88   194.0018   2.640   1.005   13.64
    5.044     4.75   207.9429   3.914   1.001   16.17
   10.151     2.36   211.7235   5.403   1.000   17.62
   25.000     0.96   213.4118   8.316   1.000   18.98
late exponent p in dK/dt ~ K^p: 2.37
time left at end if the fitted power law held to the cusp: 6.94e-01 s
control, concentration limit S^2-1 < 8: largest K/k 0.545 up to 234.8 s
rough ideal strength 15.0 GPa; final trough stress 20.5 GPa
strength reached at trough radius 1.84 nm
dislocation critical thickness 7.4 nm
biaxial modulus: isotropic 205.5 GPa, cubic 180.7 GPa
surface stress 1 N/m: 5.1 % of final trough stress
final trough potential / kT: 0.04
final radius / lattice constant 0.55 nm: 1.74
OK
```
